# Why Weyl node orientation decides which wire sidewalls carry surface current: a numerical check

```python
# RESULT UNDER TEST: a conductor with two Weyl nodes at k = +-k0 z has Fermi arcs
# of length 2 k0 sin(theta) on a face whose normal makes angle theta with z.
# Faces normal to z have none. Straight arcs move along (outward normal) x z.
# Model: H = A (sin kx sx + sin ky sy) + M sz,
#        M = tz (cos kz - cos k0) - m (2 - cos kx - cos ky).
# Energies in eV, lengths in nm, lattice step 1 nm; sx, sy, sz are Pauli matrices.
import numpy as np
from scipy import constants as sc

A, m, tz, k0 = 0.3, 0.4, 0.3, 0.5
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])
hop_x = A / 2j * sx + m / 2 * sz
hop_y = A / 2j * sy + m / 2 * sz
hop_z = tz / 2 * sz


def mass(kx, ky, kz):
    return tz * (np.cos(kz) - np.cos(k0)) - m * (2 - np.cos(kx) - np.cos(ky))


def stack(n, onsite, hop):
    up = np.kron(np.eye(n, k=1), hop)
    return np.kron(np.eye(n), onsite) + up + up.conj().T


def x_slab(n, ky, kz):
    scalar = tz * (np.cos(kz) - np.cos(k0)) - m * (2 - np.cos(ky))
    return stack(n, A * np.sin(ky) * sy + scalar * sz, hop_x)


def z_slab(n, kx, ky):
    scalar = -tz * np.cos(k0) - m * (2 - np.cos(kx) - np.cos(ky))
    return stack(n, A * np.sin(kx) * sx + A * np.sin(ky) * sy + scalar * sz, hop_z)


def tilted_slab(n, ky, kappa):
    # (101) layers; kappa is the phase for the in-plane lattice vector x - z
    scalar = -tz * np.cos(k0) - m * (2 - np.cos(ky))
    return stack(n, A * np.sin(ky) * sy + scalar * sz,
                 np.exp(1j * kappa) * hop_x + hop_z)


def layer_weights(vectors, n):
    return (abs(vectors.reshape(n, 2, -1)) ** 2).sum(axis=1)


def chern(surface, n=200):
    # lattice Chern number of the lower band on a closed two-parameter torus
    t = 2 * np.pi * np.arange(n) / n
    p, q = np.meshgrid(t, t, indexing="ij")
    kx, ky, kz = [c + 0 * p for c in surface(p, q)]
    d = (A * np.sin(kx), A * np.sin(ky), mass(kx, ky, kz))
    h = sum(c[..., None, None] * s for c, s in zip(d, (sx, sy, sz)))
    u = np.linalg.eigh(h)[1][..., 0]
    u1, u2 = np.roll(u, -1, axis=0), np.roll(u, -1, axis=1)
    u12 = np.roll(u1, -1, axis=1)

    def link(a, b):
        return (a.conj() * b).sum(axis=-1)
    flux = np.angle(link(u, u1) * link(u1, u12) * link(u12, u2) * link(u2, u))
    return int(round(flux.sum() / (2 * np.pi)))


# Topological counts: slices, and tubes around projected nodes
c_between = chern(lambda p, q: (p, q, 0.2))
c_outside = chern(lambda p, q: (p, q, 0.9))
c_fixed_kx = chern(lambda p, q: (0.3, p, q))
r = 0.3
c_tube_x = chern(lambda p, q: (q, r * np.cos(p), k0 + r * np.sin(p)))
c_tube_z = chern(lambda p, q: (r * np.cos(p), r * np.sin(p), q))
assert abs(c_between) == 1 and c_outside == 0 and c_fixed_kx == 0
assert abs(c_tube_x) == 1 and c_tube_z == 0

# x face: flat dispersion in kz, side of localization and decay factor
n = 200
ky_test = 0.1
flat_error = 0.0
for kz in (0.1, 0.2, 0.3):
    energy, vec = np.linalg.eigh(x_slab(n, ky_test, kz))
    i = np.argmin(abs(energy - A * np.sin(ky_test)))
    flat_error = max(flat_error, abs(energy[i] - A * np.sin(ky_test)))
    w = layer_weights(vec[:, [i]], n)[:, 0]
    m0 = tz * (np.cos(kz) - np.cos(k0)) - m * (2 - np.cos(ky_test))
    root = max(abs(np.roots([m + A, 2 * m0, m - A])))
    assert w[:n // 2].sum() > 0.99
    assert abs(np.sqrt(w[31] / w[30]) - root) < 1e-3
assert flat_error < 1e-6

# z face: all levels are standing waves, with no bound state
nz = 60
q = np.pi * np.arange(1, nz + 1) / (nz + 1)
formula_error, clean_edge = 0.0, 0.0
for kx, ky in ((0.3, 0.0), (0.1, 0.2), (1.1, -0.7)):
    energy, vec = np.linalg.eigh(z_slab(nz, kx, ky))
    e = np.sqrt(A**2 * (np.sin(kx)**2 + np.sin(ky)**2) + mass(kx, ky, q)**2)
    formula_error = max(formula_error,
                        abs(energy - np.sort(np.r_[e, -e])).max())
    clean_edge = max(clean_edge, layer_weights(vec, nz)[:3].sum(axis=0).max())
assert formula_error < 1e-10 and clean_edge < 0.2
# A strong potential on the outer layer can still bind an ordinary surface state
h = z_slab(nz, 0.3, 0.0)
surface_potential = 1.0
h[:2, :2] += surface_potential * np.eye(2)
energy, vec = np.linalg.eigh(h)
edge = layer_weights(vec, nz)[:3].sum(axis=0)
trivial_edge, trivial_energy = edge.max(), energy[edge.argmax()]
assert trivial_edge > 0.8

# Arc length on three faces, from slab levels below 1 meV at ky = 0
step = 0.1
kappas = np.arange(step / 2, 1, step)
lengths = {}
for name, build, period, theta in (
        ("x", lambda k: x_slab(n, 0, k), 1.0, np.pi / 2),
        ("(101)", lambda k: tilted_slab(n, 0, k), np.sqrt(2), np.pi / 4),
        ("z", lambda k: z_slab(n, k, 0), 1.0, 0.0)):
    count = sum(abs(np.linalg.eigvalsh(build(k))).min() < 1e-3 for k in kappas)
    lengths[name] = 2 * step * count / period
    assert abs(lengths[name] - 2 * k0 * np.sin(theta)) < 0.05

# Wall current of one kz slice: occupied-state sum against delta_mu / (2 pi)
nc, delta_mu, dk = 100, 0.01, 0.0005
wall_sum = 0.0
for ky in dk * (np.arange(80) + 0.5):
    energy, vec = np.linalg.eigh(x_slab(nc, ky, 0.2))
    speed = A * np.cos(ky) * sy - m * np.sin(ky) * sz
    for i in np.where((energy > 0) & (energy < delta_mu))[0]:
        left = vec[:, i].reshape(nc, 2)[:nc // 2]
        wall_sum += np.einsum("na,ab,nb", left.conj(), speed, left).real
current_ratio = wall_sum * dk / delta_mu
assert abs(current_ratio - 1) < 0.02

# Wire along y: the full cross-section equals a union of kz-quantized slabs
a_x, a_z, ky = 14, 12, 0.2
onsite = A * np.sin(ky) * sy + (-tz * np.cos(k0) - m * (2 - np.cos(ky))) * sz
up = (np.kron(np.eye(a_x, k=1), np.kron(np.eye(a_z), hop_x))
      + np.kron(np.eye(a_x), np.kron(np.eye(a_z, k=1), hop_z)))
full = np.linalg.eigvalsh(np.kron(np.eye(a_x * a_z), onsite) + up + up.conj().T)
parts = np.sort(np.concatenate([
    np.linalg.eigvalsh(x_slab(a_x, ky, np.pi * j / (a_z + 1)))
    for j in range(1, a_z + 1)]))
assert abs(full - parts).max() < 1e-10

# Wire along z: wall current circulates. Wider node spacing keeps this test small
nv, k0_via, kz_via = 16, 1.5, 0.7
onsite = (tz * (np.cos(kz_via) - np.cos(k0_via)) - 2 * m) * sz
up_x = np.kron(np.eye(nv, k=1), np.kron(np.eye(nv), hop_x))
up_y = np.kron(np.eye(nv), np.kron(np.eye(nv, k=1), hop_y))
up = up_x + up_y
energy, vec = np.linalg.eigh(np.kron(np.eye(nv**2), onsite) + up + up.conj().T)
psi = vec[:, np.where(energy > 0)[0][0]]
v_y = 1j * up_y
v_y = v_y + v_y.conj().T
left = psi.copy()
left[nv**2:] = 0
right = psi - left
via_left = np.vdot(left, v_y @ left).real / A
via_right = np.vdot(right, v_y @ right).real / A
spinor = psi.reshape(-1, 2)
via_axial = -tz * np.sin(kz_via) * (abs(spinor[:, 0])**2
                                    - abs(spinor[:, 1])**2).sum() / A
assert via_left > 0.15 and via_right < -0.15 and abs(via_axial) < 0.05

# Worked example: wire along y, width along x and height along z
width, height, e_f, temp = 60, 60, 0.010, 10.0
kt = sc.k * temp / sc.e
arc_estimate = k0 * height / np.pi
forward, wall_bound, splittings = 0, 0, []
for j in range(1, height + 1):
    kz = np.pi * j / (height + 1)
    levels = np.linalg.eigvalsh(x_slab(width, 0, kz))
    if kz < k0:
        splittings.append(2 * abs(levels).min())
    for e0 in levels[(levels > 0) & (levels < e_f)]:
        forward += 1
        ky = np.arcsin(np.sqrt(e_f**2 - e0**2) / A)
        energy, vec = np.linalg.eigh(x_slab(width, ky, kz))
        i = np.argmin(abs(energy - e_f))
        w = layer_weights(vec[:, [i]], width)[:, 0]
        wall_bound += int(w[:width // 2].sum() > 0.9)
assert abs(wall_bound - arc_estimate) <= 2
g0 = sc.e**2 / sc.h
sheet = g0 * 2 * k0 / (2 * np.pi) * 1e-3       # A per nm of wall height at 1 mV
m0 = -m + tz * (1 - np.cos(k0))
depth = -1 / np.log(max(abs(np.roots([m + A, 2 * m0, m - A]))))

# Bulk channels: cone formula checked against the lattice pocket area
v_z = tz * np.sin(k0)
gx, gz = np.meshgrid(np.linspace(-0.1, 0.1, 801), np.linspace(0.3, 0.7, 801))
inside = np.sqrt(A**2 * np.sin(gx)**2 + mass(gx, 0, gz)**2) < e_f
pocket = inside.mean() * 0.2 * 0.4
assert abs(pocket / (np.pi * e_f**2 / (A * v_z)) - 1) < 0.05
per_e2 = width * height / (2 * np.pi * A * v_z)
bulk = per_e2 * e_f**2


def thermal_bulk(t):
    return per_e2 * (e_f**2 + (np.pi * sc.k * t / sc.e)**2 / 3)


crossover = np.sqrt(arc_estimate / per_e2)
k_f = e_f / A
mobility = 1000.0                                  # rough, cm2/Vs
path = mobility * 1e-4 * sc.hbar * k_f * 1e9 / sc.e * 1e9
mobility_needed = mobility * width / path
self_field = 0.05                                  # rough mu0 x magnetization, T; upper estimate of own field
l_b = np.sqrt(sc.hbar / (sc.e * self_field)) * 1e9
landau = np.sqrt(2) * A / l_b
bend = 0.1                                         # particle-hole hopping, eV
metal_density = 85.0                               # rough copper-like, nm^-3
metal_kf = (3 * np.pi**2 * metal_density)**(1 / 3)
metal_channels = 2 * metal_kf**2 * width * height / (4 * np.pi)

print(f"Inputs A, m, tz: {A}, {m}, {tz} eV; lattice step 1 nm")
print(f"Node position k0: {k0} nm^-1")
print(f"In-plane velocity: {A*sc.e*1e-9/sc.hbar:.3e} m/s")
print(f"Chern number of slice kz=0.2 nm^-1: {c_between}")
print(f"Chern number of slice kz=0.9 nm^-1: {c_outside}")
print(f"Chern number of slice kx=0.3 nm^-1: {c_fixed_kx}")
print(f"Tube around one projected node, x face: {c_tube_x}")
print(f"Tube around merged nodes, z face: {c_tube_z}")
for name in lengths:
    print(f"Arc length on {name} face: {lengths[name]:.3f} nm^-1")
print(f"Grid resolution of arc-end search: {step} nm^-1")
print(f"x-face energy error against A sin ky: {flat_error:.1e} eV")
print(f"z-face level error against formula: {formula_error:.1e} eV")
print(f"z-face largest weight in outer 3 of {nz} layers: {clean_edge:.3f}")
print(f"Same with {surface_potential} eV surface potential: {trivial_edge:.3f}")
print(f"Energy of that ordinary surface state: {trivial_energy:.3f} eV")
print(f"Wall current / (delta_mu/2pi), one slice: {current_ratio:.4f}")
print(f"z-wire test: k0={k0_via}, kz={kz_via} nm^-1, {nv} x {nv} nm")
print(f"z-wire y velocity, left half: {via_left:.3f} of A")
print(f"z-wire y velocity, right half: {via_right:.3f} of A")
print(f"z-wire axial velocity: {via_axial:.5f} of A")
print(f"Example wire width, height: {width}, {height} nm")
print(f"Fermi level above nodes: {e_f*1e3:.1f} meV")
print(f"Temperature: {temp:.0f} K; kT: {kt*1e3:.3f} meV")
print(f"Arc mode estimate k0 H/pi: {arc_estimate:.2f}")
print(f"Forward modes found in wire: {forward}")
print(f"Of these, over 90% in one half of width: {wall_bound}")
print(f"Ballistic conductance of wall-bound modes: {wall_bound*g0*1e6:.1f} uS")
print(f"Corresponding resistance: {1/(wall_bound*g0)/1e3:.3f} kohm")
print(f"Sheet current on x wall at 1 mV: {sheet*1e9:.3f} uA/um")
print(f"Wall-bound mode current at 1 mV: {wall_bound*g0*1e3:.3f} uA")
print(f"Arc amplitude depth at kz=0: {depth:.2f} nm")
print("Wall splittings, meV: " + " ".join(f"{s*1e3:.3f}" for s in splittings))
print(f"Splittings below kT: {sum(s < kt for s in splittings)}")
print(f"Bulk channels, cone estimate at T=0: {bulk:.2f}")
print(f"Bulk channels at 10 K: {thermal_bulk(10):.2f}")
print(f"Bulk channels at 300 K, cone extrapolation: {thermal_bulk(300):.1f}")
print(f"Fermi level where bulk equals arcs, cone estimate: {crossover*1e3:.1f} meV")
print(f"Half gap at zone centre: {mass(0, 0, 0)*1e3:.1f} meV")
print(f"Bulk Fermi wavenumber in plane: {k_f:.4f} nm^-1")
print(f"Mean free path at {mobility:.0f} cm2/Vs: {path:.2f} nm")
print(f"Product k_F x mean free path: {k_f*path:.3f}")
print(f"Mobility for path equal to width: {mobility_needed:.0f} cm2/Vs")
print(f"Upper estimate of own field (rough): {self_field} T; magnetic length: {l_b:.1f} nm")
print(f"First Landau energy at that field: {landau*1e3:.2f} meV")
print(f"Particle-hole hopping for arc bending: {bend} eV")
print(f"Largest axial/transverse arc speed: {bend*np.sin(k0)/A:.3f}")
print(f"Copper-like electron density (rough): {metal_density:.0f} nm^-3")
print(f"Free-electron metal channels, same wire: {metal_channels:.2e}")
print("success")
```

It prints:

```
Inputs A, m, tz: 0.3, 0.4, 0.3 eV; lattice step 1 nm
Node position k0: 0.5 nm^-1
In-plane velocity: 4.558e+05 m/s
Chern number of slice kz=0.2 nm^-1: -1
Chern number of slice kz=0.9 nm^-1: 0
Chern number of slice kx=0.3 nm^-1: 0
Tube around one projected node, x face: 1
Tube around merged nodes, z face: 0
Arc length on x face: 1.000 nm^-1
Arc length on (101) face: 0.707 nm^-1
Arc length on z face: 0.000 nm^-1
Grid resolution of arc-end search: 0.1 nm^-1
x-face energy error against A sin ky: 3.4e-15 eV
z-face level error against formula: 3.3e-16 eV
z-face largest weight in outer 3 of 60 layers: 0.071
Same with 1.0 eV surface potential: 1.000
Energy of that ordinary surface state: 1.317 eV
Wall current / (delta_mu/2pi), one slice: 1.0048
z-wire test: k0=1.5, kz=0.7 nm^-1, 16 x 16 nm
z-wire y velocity, left half: 0.230 of A
z-wire y velocity, right half: -0.230 of A
z-wire axial velocity: 0.00791 of A
Example wire width, height: 60, 60 nm
Fermi level above nodes: 10.0 meV
Temperature: 10 K; kT: 0.862 meV
Arc mode estimate k0 H/pi: 9.55
Forward modes found in wire: 10
Of these, over 90% in one half of width: 8
Ballistic conductance of wall-bound modes: 309.9 uS
Corresponding resistance: 3.227 kohm
Sheet current on x wall at 1 mV: 6.166 uA/um
Wall-bound mode current at 1 mV: 0.310 uA
Arc amplitude depth at kz=0: 7.46 nm
Wall splittings, meV: 0.052 0.067 0.101 0.176 0.352 0.781 1.853 4.419 9.751
Splittings below kT: 6
Bulk channels, cone estimate at T=0: 1.33
Bulk channels at 10 K: 1.36
Bulk channels at 300 K, cone extrapolation: 30.5
Fermi level where bulk equals arcs, cone estimate: 26.8 meV
Half gap at zone centre: 36.7 meV
Bulk Fermi wavenumber in plane: 0.0333 nm^-1
Mean free path at 1000 cm2/Vs: 2.19 nm
Product k_F x mean free path: 0.073
Mobility for path equal to width: 27347 cm2/Vs
Upper estimate of own field (rough): 0.05 T; magnetic length: 114.7 nm
First Landau energy at that field: 3.70 meV
Particle-hole hopping for arc bending: 0.1 eV
Largest axial/transverse arc speed: 0.160
Copper-like electron density (rough): 85 nm^-3
Free-electron metal channels, same wire: 1.06e+05
success
```
